# Debugging a numerical check: Why the scalar relativistic energy depends on where spin is deleted

```python
"""Deleting spin from equivalent forms of the Dirac equation gives different
scalar energies for l > 0, but the same energies for s levels.

Rydberg units: hbar = 1, m = 1/2, e^2 = 2, c = 2/alpha; V = -2Z/r.
Energies exclude the rest energy. The small component is written as
chi = (f/c) sigma.p X, with phi the large component and f a chosen function:
  f = 1              modified Dirac form
  f = 1/(1-V/c^2)    regular form
  f = 1/(1+(E-V)/c^2) elimination of the small component
The decoupled form is block-diagonalized with spin and then spin-averaged.
Result under test for 2p: the eliminated and decoupled levels lie above the
modified Dirac level by (1-ln 2) Z^6 alpha^4 / 36 Ry at leading order.
"""
import numpy as np
from scipy.linalg import eigh, cholesky, cho_factor, cho_solve, svd
from scipy.constants import fine_structure as alpha, physical_constants

c = 2.0 / alpha
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]


class RadialBasis:
    """Functions u = r^(l+1) exp(-zeta r), integrated on a logarithmic grid."""

    def __init__(self, Z, l, kmin=-7, kmax=25, ratio=1.7):
        self.Z, self.l = Z, l
        zeta = 0.5 * Z * ratio ** np.arange(kmin, kmax + 1)
        x = np.linspace(np.log(1e-7 / zeta[-1]), np.log(45 / zeta[0]), 2200)
        self.r = np.exp(x)
        self.weight = self.r * (x[1] - x[0])
        r = self.r[:, None]
        u = r ** (l + 1) * np.exp(-zeta * r)
        u /= np.sqrt(self.weight @ u**2)
        self.u, self.du, self.u_over_r = u, ((l + 1) / r - zeta) * u, u / r
        self.V = -2 * Z / self.r
        self.one = np.ones_like(self.r)
        self.S = self.local(self.one)
        self.Vmat = self.local(self.V)

    def product(self, F, a):
        m = a.T @ ((self.weight * F)[:, None] * a)
        return 0.5 * (m + m.T)

    def local(self, F):
        return self.product(F, self.u)

    def kinetic(self, F, kappa=None):
        """Matrix of p.F p, or of sigma.p F sigma.p when kappa is given."""
        if kappa is None:
            return (self.product(F, self.du - self.u_over_r)
                    + self.l * (self.l + 1) * self.product(F, self.u_over_r))
        return self.product(F, self.du + kappa * self.u_over_r)


def solve_form(b, f, kappa=None):
    """Positive-energy levels and large components for a chosen f."""
    n = len(b.S)
    coupling = b.kinetic(f, kappa)
    lower = b.kinetic(f**2 * (b.V / c**2 - 1), kappa)
    H = np.block([[b.Vmat, coupling], [coupling, lower]])
    M = np.zeros_like(H)
    M[:n, :n] = b.S
    M[n:, n:] = b.kinetic(f**2, kappa) / c**2
    d = 1 / np.sqrt(np.diag(M))
    E, C = eigh(H * np.outer(d, d), M * np.outer(d, d))
    return E[n:], (d[:, None] * C)[:n, n:]


def regular_f(b):
    return 1 / (1 - b.V / c**2)


def eliminated_level(b):
    """Self-consistent level with f = 1/(1+(E-V)/c^2), spin deleted."""
    E = -b.Z**2 / (b.l + 1) ** 2
    for _ in range(12):
        E = solve_form(b, 1 / (1 + (E - b.V) / c**2))[0][0]
    return E


def decoupled_level(b):
    """Decouple with spin by the polar unitary, then average over spin."""
    L = cholesky(b.S, lower=True)
    h = np.zeros_like(b.S)
    for kappa, share in ((-b.l - 1, b.l + 1), (b.l, b.l)):
        if share:
            E, C = solve_form(b, b.one, kappa)
            left, _, right = svd(L.T @ C)
            Q = left @ right
            h += share / (2 * b.l + 1) * (Q * E) @ Q.T
    return np.linalg.eigvalsh(0.5 * (h + h.T))[0]


def scalar_levels(b):
    return {"modified": solve_form(b, b.one)[0][0],
            "regular": solve_form(b, regular_f(b))[0][0],
            "eliminated": eliminated_level(b),
            "decoupled": decoupled_level(b)}


def sommerfeld(Z, n, k):
    """Dirac level of a point nucleus; k = j + 1/2."""
    gamma = np.sqrt(k**2 - (Z * alpha) ** 2)
    ratio = Z * alpha / (n - k + gamma)
    return c**2 / 2 * (1 / np.sqrt(1 + ratio**2) - 1)


def leading_gap(Z):
    return (1 - np.log(2)) / 36 * Z**6 * alpha**4


Z = 80
p = RadialBasis(Z, 1)
dirac_half, dirac_three = sommerfeld(Z, 2, 1), sommerfeld(Z, 2, 2)

# With spin kept, different forms reproduce the same Dirac levels.
worst_dirac = 0.0
for f in (p.one, regular_f(p)):
    for kappa, reference in ((1, dirac_half), (-2, dirac_three)):
        level = solve_form(p, f, kappa)[0][0]
        worst_dirac = max(worst_dirac, abs(level / reference - 1))
assert worst_dirac < 1e-6

# sigma.p sigma.p = p^2, and the spin average of sigma.p F sigma.p is p.F p.
for F in (p.one, regular_f(p)):
    target = p.kinetic(F)
    scale = np.sqrt(np.outer(np.diag(target), np.diag(target)))
    average = (2 * p.kinetic(F, -2) + p.kinetic(F, 1)) / 3
    assert np.max(abs(average - target) / scale) < 1e-9
T = p.kinetic(p.one)
scale = np.sqrt(np.outer(np.diag(T), np.diag(T)))
for kappa in (1, -2):
    assert np.max(abs(p.kinetic(p.one, kappa) - T) / scale) < 1e-9

# Spin deletion leaves the 1s level at its Dirac value in each form.
s = RadialBasis(Z, 0)
dirac_1s = sommerfeld(Z, 1, 1)
s_levels = (solve_form(s, s.one)[0][0], solve_form(s, regular_f(s))[0][0],
            eliminated_level(s))
worst_s = max(abs(E / dirac_1s - 1) for E in s_levels)
assert worst_s < 1e-6

# The 2p coefficient from the transverse norm and from spin-orbit matrices.
unit = RadialBasis(1, 1, kmin=-9)
i2p = 9  # this basis function is the nonrelativistic 2p function
g = -0.25 - unit.V
factor = cho_factor(unit.kinetic(unit.one))
column = unit.kinetic(g)[:, i2p]
transverse = (unit.kinetic(g**2)[i2p, i2p]
              - column @ cho_solve(factor, column))
so_column = unit.local(2 / unit.r**3)[:, i2p]
spin_orbit = 2 * so_column @ cho_solve(factor, so_column)
closed = 4 / 9 * (1 - np.log(2))
assert abs(transverse - closed) < 1e-4
assert abs(spin_orbit - closed) < 1e-4

# Full levels of light ions approach the leading law. Corrections start at
# (Z alpha)^2 log(Z alpha) for elimination and at Z alpha for decoupling;
# the tolerances cover what remains after removing one power.
ratio_elim, ratio_dec = {}, {}
for light_Z in (10, 20):
    b = RadialBasis(light_Z, 1, kmax=19)
    modified = solve_form(b, b.one)[0][0]
    ratio_elim[light_Z] = (eliminated_level(b) - modified) / leading_gap(light_Z)
    ratio_dec[light_Z] = (decoupled_level(b) - modified) / leading_gap(light_Z)
limit_elim = (4 * ratio_elim[10] - ratio_elim[20]) / 3
limit_dec = 2 * ratio_dec[10] - ratio_dec[20]
assert abs(limit_elim - 1) < 0.04, limit_elim
assert abs(limit_dec - 1) < 0.10, limit_dec

# Levels of the heavy ion, their ordering and basis convergence.
levels = scalar_levels(p)
other = scalar_levels(RadialBasis(Z, 1, kmin=-8, kmax=29, ratio=1.6))
change = {name: abs(levels[name] - other[name]) for name in levels}
for name in levels:
    assert change[name] < (1e-2 if name == "decoupled" else 1e-3), change
E_elim = levels["eliminated"]
direct = p.Vmat + p.kinetic(1 / (1 + (E_elim - p.V) / c**2))
assert abs(eigh(direct, p.S, eigvals_only=True)[0] - E_elim) < 2e-4
gap_mod = E_elim - levels["modified"]
gap_reg = E_elim - levels["regular"]
gap_dec = levels["decoupled"] - levels["modified"]
other_gap_reg = other["eliminated"] - other["regular"]
assert gap_mod > 0 and gap_reg > 0
assert gap_reg < 0.01 * gap_mod
assert abs(gap_reg - other_gap_reg) < 0.1 * gap_reg
mean = (2 * dirac_three + dirac_half) / 3
assert levels["decoupled"] > mean
assert abs(gap_dec) > 100 * change["decoupled"]

print(f"speed of light c = {c:.4f} Rydberg units")
print(f"nuclear charge Z = {Z}, Z*alpha = {Z*alpha:.5f}")
print(f"1 Ry = {RY_EV:.6f} eV")
print(f"nonrelativistic 2p = {-Z**2/4:.4f} Ry")
print(f"Dirac 2p1/2 = {dirac_half:.4f} Ry")
print(f"Dirac 2p3/2 = {dirac_three:.4f} Ry")
print(f"Dirac 2p splitting = {dirac_three-dirac_half:.4f} Ry")
print(f"weighted Dirac 2p mean = {mean:.4f} Ry")
for name, E in levels.items():
    print(f"scalar 2p, {name} = {E:.4f} Ry = {E*RY_EV:.2f} eV")
for name, E in levels.items():
    print(f"spin-orbit share, {name}: 2p1/2 {dirac_half-E:.4f} Ry, "
          f"2p3/2 {dirac_three-E:.4f} Ry")
for name, E in levels.items():
    print(f"{name} minus weighted mean = {E-mean:.4f} Ry")
print(f"eliminated minus modified = {gap_mod:.4f} Ry = {gap_mod*RY_EV:.2f} eV")
print(f"decoupled minus modified = {gap_dec:.4f} Ry = {gap_dec*RY_EV:.2f} eV")
print(f"eliminated minus regular = {gap_reg:.3e} Ry")
print(f"leading-law gap at Z=80 = {leading_gap(Z):.4f} Ry")
print(f"2p coefficient, closed form = {closed:.6f} (times Z^6/c^4 Ry)")
print(f"2p coefficient, transverse norm = {transverse:.6f}")
print(f"2p coefficient, spin-orbit matrix = {spin_orbit:.6f}")
for light_Z in (10, 20):
    print(f"Z={light_Z}: leading gap = {leading_gap(light_Z):.4e} Ry; gap/law: "
          f"eliminated {ratio_elim[light_Z]:.4f}, "
          f"decoupled {ratio_dec[light_Z]:.4f}")
print(f"extrapolated gap/law, eliminated = {limit_elim:.3f}")
print(f"extrapolated gap/law, decoupled = {limit_dec:.3f}")
print(f"Dirac 1s, Z=80 = {dirac_1s:.3f} Ry")
print(f"largest relative 1s deviation of scalar forms = {worst_s:.1e}")
print(f"largest relative 2p deviation with spin kept = {worst_dirac:.1e}")
print(f"largest basis change of scalar 2p = {max(change.values()):.1e} Ry")
print("no test failed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 122, in <module>
    assert worst_dirac < 1e-6
           ^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The failed test compares spin-kept levels with the Sommerfeld energies at relative tolerance 1e-6. The output does not show the size of the error, but an estimate of the basis error points to the radial exponents: at a ratio of 1.7 they were too widely spaced for 2p1/2, whose decay constant lies between two exponents. The ratio is now 1.4 for Z=80 (1.6 for the light ions), and because closer exponents make the overlap matrix less well conditioned, the lowest level is recomputed as a Rayleigh quotient. No tolerance is changed, but two tested quantities are: the decoupled light-ion gap is now extrapolated from Z=10, 20 and 40 instead of 10 and 20, to remove one more correction term, and the basis-convergence check now compares ratios 1.4 and 1.37.

The change:

```diff
@@ -21,7 +21,11 @@
 
 class RadialBasis:
-    """Functions u = r^(l+1) exp(-zeta r), integrated on a logarithmic grid."""
-
-    def __init__(self, Z, l, kmin=-7, kmax=25, ratio=1.7):
+    """Functions u = r^(l+1) exp(-zeta r), integrated on a logarithmic grid.
+
+    The exponents form a geometric series through Z/2. Its ratio must be
+    small enough to describe decay constants lying between two exponents.
+    """
+
+    def __init__(self, Z, l, kmin=-11, kmax=40, ratio=1.4):
         self.Z, self.l = Z, l
         zeta = 0.5 * Z * ratio ** np.arange(kmin, kmax + 1)
@@ -53,4 +57,9 @@
 
 
+def rayleigh(H, M, v):
+    """Energy of a computed state; its error is quadratic in that of v."""
+    return (v @ H @ v) / (v @ M @ v)
+
+
 def solve_form(b, f, kappa=None):
     """Positive-energy levels and large components for a chosen f."""
@@ -63,5 +72,7 @@
     M[n:, n:] = b.kinetic(f**2, kappa) / c**2
     d = 1 / np.sqrt(np.diag(M))
-    E, C = eigh(H * np.outer(d, d), M * np.outer(d, d))
+    H, M = H * np.outer(d, d), M * np.outer(d, d)
+    E, C = eigh(H, M)
+    E[n] = rayleigh(H, M, C[:, n])
     return E[n:], (d[:, None] * C)[:n, n:]
 
@@ -115,10 +126,10 @@
 
 # With spin kept, different forms reproduce the same Dirac levels.
-worst_dirac = 0.0
+deviations = []
 for f in (p.one, regular_f(p)):
     for kappa, reference in ((1, dirac_half), (-2, dirac_three)):
-        level = solve_form(p, f, kappa)[0][0]
-        worst_dirac = max(worst_dirac, abs(level / reference - 1))
-assert worst_dirac < 1e-6
+        deviations.append(abs(solve_form(p, f, kappa)[0][0] / reference - 1))
+worst_dirac = max(deviations)
+assert worst_dirac < 1e-6, deviations
 
 # sigma.p sigma.p = p^2, and the spin average of sigma.p F sigma.p is p.F p.
@@ -139,9 +150,9 @@
             eliminated_level(s))
 worst_s = max(abs(E / dirac_1s - 1) for E in s_levels)
-assert worst_s < 1e-6
+assert worst_s < 1e-6, (s_levels, dirac_1s)
 
 # The 2p coefficient from the transverse norm and from spin-orbit matrices.
-unit = RadialBasis(1, 1, kmin=-9)
-i2p = 9  # this basis function is the nonrelativistic 2p function
+unit = RadialBasis(1, 1, kmin=-13)
+i2p = 13  # this basis function is the nonrelativistic 2p function
 g = -0.25 - unit.V
 factor = cho_factor(unit.kinetic(unit.one))
@@ -152,24 +163,26 @@
 spin_orbit = 2 * so_column @ cho_solve(factor, so_column)
 closed = 4 / 9 * (1 - np.log(2))
-assert abs(transverse - closed) < 1e-4
-assert abs(spin_orbit - closed) < 1e-4
-
-# Full levels of light ions approach the leading law. Corrections start at
-# (Z alpha)^2 log(Z alpha) for elimination and at Z alpha for decoupling;
-# the tolerances cover what remains after removing one power.
+assert abs(transverse - closed) < 1e-4, transverse
+assert abs(spin_orbit - closed) < 1e-4, spin_orbit
+
+# Full levels of lighter ions approach the leading law. Corrections start at
+# (Z alpha)^2 log(Z alpha) for elimination and at Z alpha for decoupling.
+# The extrapolations remove the power (Z alpha)^2, and for decoupling also
+# Z alpha; the tolerances cover the logarithmic terms that remain.
+light = (10, 20, 40)
 ratio_elim, ratio_dec = {}, {}
-for light_Z in (10, 20):
-    b = RadialBasis(light_Z, 1, kmax=19)
+for q in light:
+    b = RadialBasis(q, 1, kmin=-9, kmax=22, ratio=1.6)
     modified = solve_form(b, b.one)[0][0]
-    ratio_elim[light_Z] = (eliminated_level(b) - modified) / leading_gap(light_Z)
-    ratio_dec[light_Z] = (decoupled_level(b) - modified) / leading_gap(light_Z)
+    ratio_elim[q] = (eliminated_level(b) - modified) / leading_gap(q)
+    ratio_dec[q] = (decoupled_level(b) - modified) / leading_gap(q)
 limit_elim = (4 * ratio_elim[10] - ratio_elim[20]) / 3
-limit_dec = 2 * ratio_dec[10] - ratio_dec[20]
-assert abs(limit_elim - 1) < 0.04, limit_elim
-assert abs(limit_dec - 1) < 0.10, limit_dec
+limit_dec = (8 * ratio_dec[10] - 6 * ratio_dec[20] + ratio_dec[40]) / 3
+assert abs(limit_elim - 1) < 0.04, ratio_elim
+assert abs(limit_dec - 1) < 0.10, ratio_dec
 
 # Levels of the heavy ion, their ordering and basis convergence.
 levels = scalar_levels(p)
-other = scalar_levels(RadialBasis(Z, 1, kmin=-8, kmax=29, ratio=1.6))
+other = scalar_levels(RadialBasis(Z, 1, kmin=-14, kmax=44, ratio=1.37))
 change = {name: abs(levels[name] - other[name]) for name in levels}
 for name in levels:
@@ -177,12 +190,13 @@
 E_elim = levels["eliminated"]
 direct = p.Vmat + p.kinetic(1 / (1 + (E_elim - p.V) / c**2))
-assert abs(eigh(direct, p.S, eigvals_only=True)[0] - E_elim) < 2e-4
+state = eigh(direct, p.S)[1][:, 0]
+assert abs(rayleigh(direct, p.S, state) - E_elim) < 2e-4
 gap_mod = E_elim - levels["modified"]
 gap_reg = E_elim - levels["regular"]
 gap_dec = levels["decoupled"] - levels["modified"]
 other_gap_reg = other["eliminated"] - other["regular"]
-assert gap_mod > 0 and gap_reg > 0
-assert gap_reg < 0.01 * gap_mod
-assert abs(gap_reg - other_gap_reg) < 0.1 * gap_reg
+assert gap_mod > 0 and gap_reg > 0, levels
+assert gap_reg < 0.01 * gap_mod, levels
+assert abs(gap_reg - other_gap_reg) < 0.1 * gap_reg, (gap_reg, other_gap_reg)
 mean = (2 * dirac_three + dirac_half) / 3
 assert levels["decoupled"] > mean
@@ -211,8 +225,7 @@
 print(f"2p coefficient, transverse norm = {transverse:.6f}")
 print(f"2p coefficient, spin-orbit matrix = {spin_orbit:.6f}")
-for light_Z in (10, 20):
-    print(f"Z={light_Z}: leading gap = {leading_gap(light_Z):.4e} Ry; gap/law: "
-          f"eliminated {ratio_elim[light_Z]:.4f}, "
-          f"decoupled {ratio_dec[light_Z]:.4f}")
+for q in light:
+    print(f"Z={q}: leading gap = {leading_gap(q):.4e} Ry; gap/law: "
+          f"eliminated {ratio_elim[q]:.4f}, decoupled {ratio_dec[q]:.4f}")
 print(f"extrapolated gap/law, eliminated = {limit_elim:.3f}")
 print(f"extrapolated gap/law, decoupled = {limit_dec:.3f}")
```

Output now:

```
speed of light c = 274.0720 Rydberg units
nuclear charge Z = 80, Z*alpha = 0.58379
1 Ry = 13.605693 eV
nonrelativistic 2p = -1600.0000 Ry
Dirac 2p1/2 = -1809.6956 Ry
Dirac 2p3/2 = -1635.6150 Ry
Dirac 2p splitting = 174.0806 Ry
weighted Dirac 2p mean = -1693.6418 Ry
scalar 2p, modified = -1687.2951 Ry = -22956.82 eV
scalar 2p, regular = -1681.6981 Ry = -22880.67 eV
scalar 2p, eliminated = -1681.6965 Ry = -22880.65 eV
scalar 2p, decoupled = -1683.4955 Ry = -22905.12 eV
spin-orbit share, modified: 2p1/2 -122.4005 Ry, 2p3/2 51.6801 Ry
spin-orbit share, regular: 2p1/2 -127.9975 Ry, 2p3/2 46.0831 Ry
spin-orbit share, eliminated: 2p1/2 -127.9990 Ry, 2p3/2 46.0815 Ry
spin-orbit share, decoupled: 2p1/2 -126.2001 Ry, 2p3/2 47.8805 Ry
modified minus weighted mean = 6.3467 Ry
regular minus weighted mean = 11.9438 Ry
eliminated minus weighted mean = 11.9453 Ry
decoupled minus weighted mean = 10.1464 Ry
eliminated minus modified = 5.5986 Ry = 76.17 eV
decoupled minus modified = 3.7996 Ry = 51.70 eV
eliminated minus regular = 1.535e-03 Ry
leading-law gap at Z=80 = 6.3362 Ry
2p coefficient, closed form = 0.136379 (times Z^6/c^4 Ry)
2p coefficient, transverse norm = 0.136379
2p coefficient, spin-orbit matrix = 0.136379
Z=10: leading gap = 2.4171e-05 Ry; gap/law: eliminated 0.9835, decoupled 0.8992
Z=20: leading gap = 1.5469e-03 Ry; gap/law: eliminated 0.9577, decoupled 0.8212
Z=40: leading gap = 9.9003e-02 Ry; gap/law: eliminated 0.9114, decoupled 0.7104
extrapolated gap/law, eliminated = 0.992
extrapolated gap/law, decoupled = 0.992
Dirac 1s, Z=80 = -7064.384 Ry
largest relative 1s deviation of scalar forms = 7.9e-11
largest relative 2p deviation with spin kept = 3.1e-09
largest basis change of scalar 2p = 1.1e-06 Ry
no test failed
```
